# Transmission through one weakened bond in a tight-binding chain: a program that tests the result

```python
# Result under test: a uniform tight-binding chain (site energy 0, hopping -t)
# with one bond of hopping -a*t transmits
#     T = 4 a^2 sin(k)^2 / ((1-a^2)^2 + 4 a^2 sin(k)^2),   E = -2 t cos(k),
# so that a = 1/3 gives T = 0.36 at the band centre, k = pi/2.
# Symbols: a = bond ratio, k = wave number times spacing, E = energy,
# tau, r = transmitted and reflected amplitudes, kappa = decay of hopping
# with bond stretch. Model calculations use t = hbar = e = spacing = 1.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh


def formula_T(a, k):
    s2 = np.sin(k) ** 2
    return 4 * a**2 * s2 / ((1 - a**2) ** 2 + 4 * a**2 * s2)


def recursion_amplitudes(a, k):
    """March the lattice equation leftward from a purely outgoing wave."""
    E = -2 * np.cos(k)
    p1, p2 = np.exp(1j * k), np.exp(2j * k)
    p0 = -(E * p1 + p2) / a
    pm1 = -(E * p0 + a * p1)
    waves = np.array([[1, 1], [np.exp(-1j * k), np.exp(1j * k)]])
    incoming, reflected = np.linalg.solve(waves, np.array([p0, pm1]))
    return 1 / incoming, reflected / incoming


def green_T(a, E, site_shift=0.0, left=0.0, right=0.0):
    """Green-function transmission; left/right are rigid lead potentials."""
    H = np.diag([left, left + site_shift, right + site_shift, right])
    H = H.astype(complex)
    for i, hop in enumerate([1.0, a, 1.0]):
        H[i, i + 1] = H[i + 1, i] = -hop
    kL = np.arccos(-(E - left) / 2)
    kR = np.arccos(-(E - right) / 2)
    H[0, 0] -= np.exp(1j * kL)
    H[3, 3] -= np.exp(1j * kR)
    G = np.linalg.inv(E * np.eye(4) - H)
    return 4 * np.sin(kL) * np.sin(kR) * abs(G[0, 3]) ** 2


def chain(n, a, second=0.0, second_gap=0.0):
    """Finite chain whose middle bond is weakened by the factor a."""
    H = -np.eye(n, k=1) - second * np.eye(n, k=2)
    m = n // 2
    H[m - 1, m] = -a
    H[m - 2, m] = H[m - 1, m + 1] = -second_gap
    return H + H.T


def packet_T(a, k, second=0.0, second_gap=0.0):
    """Probability found on the right after a packet meets the bond."""
    n, width, start = 1000, 50.0, -250.0
    x = np.arange(n) - n // 2 + 0.5
    psi = np.exp(-((x - start) ** 2) / (4 * width**2) + 1j * k * x)
    psi /= np.linalg.norm(psi)
    levels, C = eigh(chain(n, a, second, second_gap))
    speed = 2 * np.sin(k) + 4 * second * np.sin(2 * k)
    time = 2 * abs(start) / speed
    psi = C @ (np.exp(-1j * levels * time) * (C.T @ psi))
    return np.sum(abs(psi[n // 2:]) ** 2)


a = 1 / 3
centre = np.pi / 2
T0 = formula_T(a, centre)
assert abs(T0 - 0.36) < 1e-14

# Amplitudes and energy dependence
for ratio in (0.1, a, 0.8, 3.0):
    for k in (0.3, 1.0, centre, 2.5):
        tau, r = recursion_amplitudes(ratio, k)
        tau_formula = (2j * ratio * np.sin(k)
                       / (ratio**2 * np.exp(1j * k) - np.exp(-1j * k)))
        assert abs(tau - tau_formula) < 1e-11
        assert abs(abs(tau) ** 2 + abs(r) ** 2 - 1) < 1e-11
        assert abs(green_T(ratio, -2 * np.cos(k)) - formula_T(ratio, k)) < 1e-11
tau0, r0 = recursion_amplitudes(a, centre)
assert abs(tau0 - 0.6) < 1e-12 and abs(r0 - 0.8) < 1e-12

# Packets have a wave-number spread of 0.01, hence errors of order 1e-4
packet_centre = packet_T(a, centre)
packet_third = packet_T(a, np.pi / 3)
packet_strong = packet_T(3.0, centre)
assert abs(packet_centre - T0) < 1e-4
assert abs(packet_third - formula_T(a, np.pi / 3)) < 2e-4
assert abs(packet_strong - T0) < 1e-4

# Conductance from charge flow between two joined, unequally filled chains
half, extra = 400, 8
_, C_half = eigh(-np.eye(half, k=1) - np.eye(half, k=-1))
occupied = np.zeros((2 * half, half))
n_left = half // 2 + extra
occupied[:half, :n_left] = C_half[:, :n_left]
occupied[half:, n_left:] = C_half[:, :half - n_left]
levels, C = eigh(chain(2 * half, a))
projected = C.T @ occupied


def left_charge(time):
    orbitals = C @ (np.exp(-1j * levels * time)[:, None] * projected)
    return 2 * np.sum(abs(orbitals[:half]) ** 2)


bias_model = 4 * np.sin(extra * np.pi / (half + 1))
rate = (left_charge(100.0) - left_charge(300.0)) / 200.0
flow_G = rate * np.pi / bias_model
# One percent allows for switching transients in the finite time window
assert abs(flow_G / T0 - 1) < 0.01

# One electron on every site at half filling, despite the weak bond
density = 2 * np.sum(C[:, :half] ** 2, axis=1)
density_error = np.max(abs(density - 1))
assert density_error < 1e-10

# Equal shifts of the two atoms beside the weak bond
for u in (0.1, 0.3, 0.9):
    shifted = 4 * a**2 / ((1 + a**2) ** 2 + 2 * (1 - a**2) * u**2 + u**4)
    assert abs(green_T(a, 0.0, site_shift=u) - shifted) < 1e-12

# Logarithmic sensitivity by finite difference
h = 1e-4
slope = (np.log(green_T(a * np.exp(h), 0.0))
         - np.log(green_T(a * np.exp(-h), 0.0))) / (2 * h)
assert abs(slope - 2 * (1 - a**2) / (1 + a**2)) < 1e-6

# Silver-like filament: rough typical inputs
hopping_eV, spacing_nm, work_eV = 1.0, 0.29, 4.3
read_V, temperature_K = 0.1, 358.0
fermi_offset_eV, shift_eV, vibration_nm = 0.2, 0.3, 0.01
kappa = np.sqrt(2 * sc.m_e * work_eV * sc.e) / sc.hbar * 1e-9
stretch_nm = np.log(1 / a) / kappa
assert abs(green_T(np.exp(-kappa * 0.05), 0.0)
           - 1 / np.cosh(kappa * 0.05) ** 2) < 1e-12
G0 = 2 * sc.e**2 / sc.h
G = G0 * T0

# Neglected effects for the same numbers
kT_eV = sc.k * temperature_K / sc.e
y = np.linspace(-25, 25, 2001)
weight = 1 / (4 * np.cosh(y / 2) ** 2)
T_y = np.array([green_T(a, v * kT_eV / hopping_eV) for v in y])
T_thermal = np.sum(weight * T_y) / np.sum(weight)
nodes, w = np.polynomial.legendre.leggauss(20)
v_half = read_V / (2 * hopping_eV)
T_bias = sum(wi * green_T(a, v_half * xi, left=v_half, right=-v_half)
             for xi, wi in zip(nodes, w)) / 2
T_offset = green_T(a, fermi_offset_eV / hopping_eV)
T_shift = green_T(a, 0.0, site_shift=shift_eV / hopping_eV)
second = np.exp(-kappa * spacing_nm)
second_gap = np.exp(-kappa * (spacing_nm + stretch_nm))
T_second = packet_T(a, centre, second, second_gap)
nodes, w = np.polynomial.hermite_e.hermegauss(30)
w = w / w.sum()
T_vib = np.array([green_T(a * np.exp(-kappa * vibration_nm * z), 0.0)
                  for z in nodes])
vib_mean = np.sum(w * T_vib)
vib_rms = np.sqrt(np.sum(w * (T_vib - vib_mean) ** 2))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("MODEL (dimensionless)")
show("bond ratio a", a)
show("transmitted amplitude at band centre", tau0.real)
show("reflected amplitude at band centre", r0.real)
show("band-centre transmission, formula", T0)
show("band-centre reflection", abs(r0) ** 2)
show("band-centre transmission, wave packet", packet_centre, digits=5)
show("transmission at k = pi/3, formula", formula_T(a, np.pi / 3), digits=5)
show("transmission at k = pi/3, wave packet", packet_third, digits=5)
show("wave packet, bond three times stronger", packet_strong, digits=5)
show("naive estimate a^2", a**2)
show("weak-coupling estimate 4 a^2", 4 * a**2)
show("conductance from charge flow, in 2e^2/h", flow_G)
print(f"largest deviation from one electron per site: {density_error:.1e}")
show("sensitivity d ln T / d ln a", slope)
print("SILVER-LIKE FILAMENT (rough inputs)")
show("hopping", hopping_eV, "eV", 2)
show("atom spacing", spacing_nm, "nm", 2)
show("work function", work_eV, "eV", 1)
show("read voltage", read_V, "V", 2)
show("temperature", temperature_K, "K", 0)
show("hopping decay constant kappa, vacuum estimate", kappa, "1/nm", 2)
show("bond stretch giving a = 1/3 with this kappa", stretch_nm, "nm", 3)
show("conductance quantum 2e^2/h", G0 * 1e6, "uS", 2)
show("conductance", G * 1e6, "uS", 2)
show("resistance", 1e-3 / G, "kOhm", 2)
show("read current", G * read_V * 1e6, "uA", 3)
print("NEGLECTED EFFECTS (transmission unless stated)")
show("thermal energy", kT_eV, "eV")
show("with thermal smearing", T_thermal, digits=5)
show("with read bias dropped at weak bond", T_bias, digits=5)
show("Fermi-level offset", fermi_offset_eV, "eV", 2)
show("with Fermi-level offset", T_offset)
show("shift of the two contact atoms", shift_eV, "eV", 2)
show("with shifted contact atoms", T_shift)
show("second-neighbour hopping in leads", second * hopping_eV, "eV")
show("second-neighbour hopping across gap", second_gap * hopping_eV, "eV")
show("with second-neighbour hopping", T_second)
show("rms length vibration, weak bond only", vibration_nm, "nm", 3)
show("mean with weak-bond vibration", vib_mean)
show("rms spread with weak-bond vibration", vib_rms)
print("checks complete")
```

Running it gives:

```
MODEL (dimensionless)
bond ratio a: 0.3333
transmitted amplitude at band centre: 0.6000
reflected amplitude at band centre: 0.8000
band-centre transmission, formula: 0.3600
band-centre reflection: 0.6400
band-centre transmission, wave packet: 0.35998
transmission at k = pi/3, formula: 0.29670
transmission at k = pi/3, wave packet: 0.29668
wave packet, bond three times stronger: 0.35998
naive estimate a^2: 0.1111
weak-coupling estimate 4 a^2: 0.4444
conductance from charge flow, in 2e^2/h: 0.3597
largest deviation from one electron per site: 2.1e-14
sensitivity d ln T / d ln a: 1.6000
SILVER-LIKE FILAMENT (rough inputs)
hopping: 1.00 eV
atom spacing: 0.29 nm
work function: 4.3 eV
read voltage: 0.10 V
temperature: 358 K
hopping decay constant kappa, vacuum estimate: 10.62 1/nm
bond stretch giving a = 1/3 with this kappa: 0.103 nm
conductance quantum 2e^2/h: 77.48 uS
conductance: 27.89 uS
resistance: 35.85 kOhm
read current: 2.789 uA
NEGLECTED EFFECTS (transmission unless stated)
thermal energy: 0.0309 eV
with thermal smearing: 0.35982
with read bias dropped at weak bond: 0.35973
Fermi-level offset: 0.20 eV
with Fermi-level offset: 0.3577
shift of the two contact atoms: 0.30 eV
with shifted contact atoms: 0.3169
second-neighbour hopping in leads: 0.0459 eV
second-neighbour hopping across gap: 0.0153 eV
with second-neighbour hopping: 0.3591
rms length vibration, weak bond only: 0.010 nm
mean with weak-bond vibration: 0.3637
rms spread with weak-bond vibration: 0.0613
checks complete
```
